# Why Near-Field Heat Flux Can Exceed the Blackbody Limit

Take two thick blocks of glass with the same real refractive index $n$, one hot and one cold, each with a trace of absorption deep inside that keeps its radiation thermal. Push them together until the gap between them vanishes. The boundary is then optically absent, and every wave in the hot block that heads for the cold one gets there.

How many waves is that? Label each by its wavevector $k$ along the surface. In vacuum a wave of frequency $\omega$ propagates if $k<k_0=\omega/c$; in the glass, if $k<nk_0$. The allowed disc in the $k$ plane is $n^2$ times larger, so the blocks exchange $n^2$ times the blackbody flux. For $n=2$ that is four times Planck's limit, between two passive pieces of glass. Pull the blocks far apart, and the waves with $k_0<k<nk_0$ are totally reflected inside the hot block; the excess is gone.

## The belief and its appeal

The belief is that no body can send another more heat by radiation than a blackbody would, so a larger flux must break the second law. The supporting argument is respectable. A blackbody absorbs everything that falls on it. In equilibrium, emission balances absorption, so no surface can emit more than a black one.

The weak word is "everything". The argument counts waves that travel freely through vacuum. Across a narrow gap, heat also crosses in fields that decay away from each surface, and these are not in the count. This explains why Planck's limit does not apply, but not yet why the second law survives. That needs a property of the transmission itself.

## Heat carried by one channel

Let body 1 fill $z<0$ and body 2 fill $z>d$, with vacuum between. Both are isotropic, non-magnetic and in local equilibrium, with local permittivities $\varepsilon_j$, $\operatorname{Im}\varepsilon_j>0$. Fields vary as $e^{i(kx-\omega t)}$. The normal wavevectors are $k_j=\sqrt{\varepsilon_jk_0^2-k^2}$ in the bodies and $k_z=\sqrt{k_0^2-k^2}$ in the gap, with non-negative imaginary parts; for $k>k_0$, $k_z=i\kappa$.

The starting point is the fluctuation-dissipation theorem. A medium of conductivity $\omega\varepsilon_0\operatorname{Im}\varepsilon$ contains random currents, uncorrelated between points and directions, of two-sided spectral strength $2\omega\varepsilon_0\operatorname{Im}\varepsilon\,\Theta$, where
$$\Theta(\omega,T)=\frac{\hbar\omega}{e^{\hbar\omega/k_BT}-1}.$$
The zero-point term is dropped because it cancels in the net flux.

**s waves** (electric field along $y$). Let $g''+(\varepsilon k_0^2-k^2)g=-\delta(z-z')$. Maxwell's equations give $E=i\omega\mu_0\int g\,j\,dz'$. Body 2 dissipates $\omega\varepsilon_0\operatorname{Im}\varepsilon_2\langle E^2\rangle$ per volume. Folding negative frequencies onto positive ones gives a factor 2, so the factors multiplying $\Theta|g|^2$ are
$$2\,(\omega\varepsilon_0\operatorname{Im}\varepsilon_2)(\omega\mu_0)^2(2\omega\varepsilon_0\operatorname{Im}\varepsilon_1)=4k_0^4\operatorname{Im}\varepsilon_1\operatorname{Im}\varepsilon_2 .$$
Integrated over both depths, this defines the transmissivity $\mathcal T$ of the channel.

A source at $z'<0$ sends out $(i/2k_1)e^{ik_1|z-z'|}$. This wave leaves body 1 with factor $2k_1/(k_1+k_z)$, crosses the gap with factor $e^{ik_zd}$, and enters body 2 with factor $2k_z/(k_z+k_2)$. Repeated reflections sum to $1/D$, where
$$D=1-r_1r_2e^{2ik_zd},\qquad r_j=\frac{k_z-k_j}{k_z+k_j}.$$
Hence $g=A\,e^{-ik_1z'}e^{ik_2(z-d)}$ with $A=2ik_ze^{ik_zd}/[(k_1+k_z)(k_2+k_z)D]$.

Each depth integral of $|g|^2$ gives $1/(2\operatorname{Im}k_j)$. The imaginary part of $k_j^2=\varepsilon_jk_0^2-k^2$ is $2\operatorname{Re}k_j\operatorname{Im}k_j=k_0^2\operatorname{Im}\varepsilon_j$, so each body contributes $\operatorname{Re}k_j$:
$$\mathcal T=4\operatorname{Re}k_1\operatorname{Re}k_2|A|^2=\frac{16|k_z|^2\operatorname{Re}k_1\operatorname{Re}k_2\,|e^{ik_zd}|^2}{|k_1+k_z|^2|k_2+k_z|^2|D|^2}.$$

**p waves** (magnetic field along $y$). Now $(g'/\varepsilon)'+(k_0^2-k^2/\varepsilon)g=-\delta$, and
$$H=-\int\frac{1}{\varepsilon_1}\left(\partial_{z'}g\,j_x+ik\,g\,j_z\right)dz'.$$
In body 2, $|E|^2=(|\partial_zH|^2+k^2|H|^2)/(\omega\varepsilon_0|\varepsilon_2|)^2$. Collecting factors as before, and using the exponential form of $g$, the integrand is
$$4\,|g|^2\prod_{j=1,2}\frac{\operatorname{Im}\varepsilon_j}{|\varepsilon_j|^2}\left(|k_j|^2+k^2\right).$$
Since $H$ and $H'/\varepsilon$ are continuous, $g$ has the same amplitude $A$ with $k_j$ replaced by $\eta_j=k_j/\varepsilon_j$ everywhere except in the exponents.

For the depth integrals, note that $k_j^2\varepsilon_j^*=|\varepsilon_j|^2k_0^2-k^2\varepsilon_j^*$ has imaginary part $k^2\operatorname{Im}\varepsilon_j$, while $|k_j|^2\varepsilon_j^*$ has imaginary part $-|k_j|^2\operatorname{Im}\varepsilon_j$. Their difference is $k_j(k_j-k_j^*)\varepsilon_j^*=2i\operatorname{Im}k_j\,(k_j\varepsilon_j^*)$, so
$$(|k_j|^2+k^2)\operatorname{Im}\varepsilon_j=2\operatorname{Im}k_j\operatorname{Re}(k_j\varepsilon_j^*).$$
Dividing by $2\operatorname{Im}k_j|\varepsilon_j|^2$ leaves $\operatorname{Re}(k_j/\varepsilon_j)=\operatorname{Re}\eta_j$. With $\eta_j=k_j$ for s waves, one formula serves both polarizations.

It remains to express it through $r_j=(k_z-\eta_j)/(k_z+\eta_j)$. For real $k_z$,
$$1-|r_j|^2=\frac{4k_z\operatorname{Re}\eta_j}{|k_z+\eta_j|^2}.$$
For $k_z=i\kappa$, the product $(i\kappa-\eta_j)(i\kappa+\eta_j)^*$ equals $\kappa^2-|\eta_j|^2+2i\kappa\operatorname{Re}\eta_j$, so $\operatorname{Im}r_j=2\kappa\operatorname{Re}\eta_j/|i\kappa+\eta_j|^2$. Therefore
$$\mathcal T=\frac{(1-|r_1|^2)(1-|r_2|^2)}{|1-r_1r_2e^{2ik_zd}|^2}\quad(k<k_0),$$
$$\mathcal T=\frac{4\operatorname{Im}r_1\operatorname{Im}r_2\,e^{-2\kappa d}}{|1-r_1r_2e^{-2\kappa d}|^2}\quad(k>k_0).$$

A direct sum over thermal sources, with the Green function found numerically, tests this. For $\varepsilon_1=-3+0.8i$, $\varepsilon_2=2+1.5i$, $d=0.4/k_0$ and $k=1.3k_0$, the p-wave sum gives 0.51356 and the formula 0.51357.

## What thermodynamics requires

Exchanging the bodies leaves $\mathcal T$ unchanged, so the same number governs both directions and the net flux is
$$q=\int_0^\infty\frac{d\omega}{2\pi}\,[\Theta(\omega,T_h)-\Theta(\omega,T_c)]\sum_{s,p}\int\frac{d^2k}{(2\pi)^2}\,\mathcal T .$$
Because $\operatorname{Re}\eta_j>0$, $\mathcal T$ is not negative. Because $\Theta$ rises with temperature, every frequency carries net heat from hot to cold. The hot body loses entropy at the rate $q/T_h$ and the cold one gains $q/T_c$; the sum $q(1/T_c-1/T_h)$ is positive however large $q$ is.

Nor does any single channel outdo a perfect one. For $k>k_0$ set $a=r_1e^{-\kappa d}$ and $b=r_2e^{-\kappa d}$. Then
$$|1-ab|^2-|1-ab^*|^2=2\operatorname{Re}(ab^*)-2\operatorname{Re}(ab)=4\operatorname{Im}a\operatorname{Im}b,$$
so $1-\mathcal T=|1-ab^*|^2/|1-ab|^2\ge0$. For $k<k_0$ set $b=r_2e^{2ik_zd}$; then
$$|1-r_1b|^2-(1-|r_1|^2)(1-|b|^2)=|r_1|^2+|b|^2-2\operatorname{Re}(r_1b)=|r_1^*-b|^2\ge0 .$$

Planck's limit is the case $\mathcal T=1$ for $k<k_0$ and zero beyond. Each polarization then has $\int_0^{k_0}k\,dk/2\pi=k_0^2/4\pi$ channels per area, both together $k_0^2/2\pi$, and one body emits
$$\int_0^\infty\frac{d\omega}{2\pi}\,\Theta\,\frac{\omega^2}{2\pi c^2}=\frac{(k_BT)^4}{4\pi^2c^2\hbar^3}\,\frac{\pi^4}{15}=\sigma T^4 .$$
The near field can exceed this by opening more channels, never by overfilling one.

## Why the excess needs a second body

In the gap, a decaying wave and its reflection form $E=ae^{-\kappa z}+be^{\kappa z}$. The energy flux along $z$ is proportional to
$$\operatorname{Im}(E^*E')=\kappa\operatorname{Im}(a^*b-ab^*)=2\kappa\operatorname{Im}(a^*b),$$
since the $|a|^2$ and $|b|^2$ terms are real. With $b=0$ it vanishes: a lone evanescent wave stores energy near the surface but carries none away. Reflection at body 2 makes $b=r_2ae^{-2\kappa d}$, and the flux becomes proportional to $2\kappa|a|^2\operatorname{Im}r_2\,e^{-2\kappa d}$. Body 2 must be near, and must absorb the wave or carry it off.

Without body 2, $r_2=0$, and what remains is $\mathcal T=1-|r_1|^2\le1$ for $k<k_0$. Planck's limit therefore holds for the far-field emission of a lone flat body that is large compared with the wavelength.

## A case with numbers

Consider two cubic silicon carbide surfaces held at 400 K and 300 K. With $E=\hbar\omega$, one lattice vibration gives
$$\varepsilon=\varepsilon_\infty\left(1+\frac{E_L^2-E_T^2}{E_T^2-E^2-i\gamma E}\right),$$
with the rough typical values $\varepsilon_\infty=6.7$, $E_T=98$ meV, $E_L=120$ meV and $\gamma=0.6$ meV. The blackbody net flux is $\sigma(400^4-300^4)=0.0992$ W/cm².

| Gap (nm) | Propagating (W/cm²) | Evanescent (W/cm²) | Total / blackbody |
|---|---|---|---|
| 10 | 0.085 | 135.0 | 1362 |
| 100 | 0.085 | 1.89 | 19.9 |
| 1000 | 0.064 | 0.154 | 2.2 |
| 10000 | 0.056 | 0.003 | 0.59 |

The propagating column stays below 0.0992 throughout; the excess is in the evanescent one. The digits belong to the model: the 10 nm flux is 102 W/cm² for $\gamma=0.3$ meV and 164 W/cm² for $\gamma=1.2$ meV. At 10 nm entropy is produced at $135.1\times(1/300-1/400)=0.113$ W/(K cm²). The hot body alone emits 0.094 W/cm², against 0.145 for a blackbody at 400 K. This value and the wide-gap rows need a body several millimetres thick, because away from the phonon band this $\varepsilon$ absorbs only weakly. A free slab 0.5 mm thick emits 0.072 W/cm², and a fifth to a quarter of the flux at 1000 and 10000 nm comes from deeper than 0.5 mm, against 0.1 % at 10 nm.

The size of the 10 nm flux can be traced. When $k$ far exceeds both $k_0$ and $\sqrt{|\varepsilon|}k_0$, $k_j\approx ik$ and $\kappa\approx k$, so the p reflection becomes $r=(\varepsilon-1)/(\varepsilon+1)$. With $x=2kd$ and $R=r^2$, the channel sum per area is
$$N=\frac{(\operatorname{Im}r)^2}{2\pi d^2}\int_0^\infty\frac{x\,e^{-x}\,dx}{|1-Re^{-x}|^2}.$$
For $u=Re^{-x}$, $\operatorname{Im}[u/(1-u)]=\operatorname{Im}u/|1-u|^2$, so the integral is $\operatorname{Im}\int_0^\infty x\,u/(1-u)\,dx$ divided by $\operatorname{Im}R$. Expanding in powers of $u$ gives $\sum_mR^m/m^2=\mathrm{Li}_2(R)$, the dilogarithm, continued to $|R|>1$; the continuation is safe because $1-Re^{-x}$ has a zero only for real $R\ge1$, which $\operatorname{Im}r>0$ excludes. With $\operatorname{Im}R=2\operatorname{Re}r\operatorname{Im}r$,
$$N=\frac{\operatorname{Im}r\,\operatorname{Im}\mathrm{Li}_2(r^2)}{4\pi d^2\operatorname{Re}r}.$$
This yields 134.3 W/cm² at 10 nm, against 134.6 for the full evanescent p flux, and shows the $1/d^2$ growth.

The reflection amplitude is large near $\varepsilon=-1$. Without damping this lies at
$$E=\sqrt{\frac{6.7\times120^2+98^2}{7.7}}=117.4\ \text{meV},$$
the surface phonon resonance. There the channel sum is about $1.5\times10^5$ times Planck's. The total flux rises by a smaller factor because the resonance is narrow: 95.5 % of the flux lies between 114 and 121 meV.

## Beside a real gap

A chip-scale gap departs from this model in several ways, sized here at 10 nm. The largest of those sized is gas. Molecules of mass $m$ strike a surface at the rate $p/\sqrt{2\pi mk_BT}$ per area, and each nitrogen molecule carries $3k_B\Delta T$ across if it fully adopts each surface's temperature. At 760 Torr and a gas temperature of 300 K this gives about 1200 W/cm², nine times the radiation; the pressure must fall to about 0.9 Torr for gas to carry 1 % of it. Real surfaces are also uneven: half the area at 9 nm and half at 11 nm, each treated as locally flat, raises the flux by 3 %. A 0.5 mm substrate of conductivity 300 W/(m K) drops 2.3 K, so the surfaces are not quite at the temperatures of the mounts; with the mounts held at 400 K and 300 K, two such substrates lower the flux by about 4 %. Lowering the hot side's phonon energies by 0.25 meV and raising its damping to 0.8 meV changes the flux by −0.1 %; this is a near cancellation, since the shift alone lowers the flux by about 5 % and the damping alone raises it by about 4 %. Solid spacers would add conduction that is not sized here.

The $1/d^2$ law cannot continue to contact, because a local permittivity loses meaning when $1/k$ nears the atomic spacing. At 10 nm about 0.01 % of the flux lies beyond a tenth of $\pi/a$, with lattice constant $a=0.44$ nm, but about 8 % lies beyond a twentieth and half beyond $0.03\,\pi/a$. The flux is thus carried well inside the zone boundary, though this share does not size the nonlocal correction itself. The main values are in the numerical output below.

## Calculated quantities

```
CHANNEL FORMULA against sum over sources (k0 = 1, gap 0.4)
k=0.6 s: formula 0.10141, sources 0.10141
k=0.6 p: formula 0.17318, sources 0.17317
k=1.3 s: formula 0.03422, sources 0.03422
k=1.3 p: formula 0.51357, sources 0.51356
k=2.5 s: formula 0.00115, sources 0.00115
k=2.5 p: formula 0.15513, sources 0.15513
INPUTS (rough values for cubic SiC)
hot 400 K, cold 300 K
eps_inf 6.7, TO 98 meV, LO 120 meV, damping 0.6 meV
CHECKS
blackbody net flux: 0.09923 W/cm2
same from channel count: 0.09923 W/cm2
channels at contact, index 2: 4.004 x Planck
largest error of dilogarithm count at 1 nm: 1.5e-04
FLUX in W/cm2: propagating, evanescent, total, total/blackbody
gap 10 nm: 0.0854, 135.0253, 135.1107, 1361.570
gap 30 nm: 0.0853, 15.6049, 15.6902, 158.117
gap 100 nm: 0.0847, 1.8946, 1.9793, 19.946
gap 1000 nm: 0.0640, 0.1538, 0.2178, 2.195
gap 10000 nm: 0.0559, 0.0029, 0.0588, 0.592
largest transmissivity of any channel: 1.000000
AT 10 nm
evanescent p flux: 134.580 W/cm2
closed small-gap form: 134.262 W/cm2
surface resonance: 117.38 meV
open channels there: 154593 x Planck
flux share from 114 to 121 meV: 95.5 %
entropy production: 112.592 mW/(K cm2)
HOT BODY ALONE
emission 0.0936 W/cm2, blackbody 0.1452 W/cm2, emissivity 0.645
NEGLECTED EFFECTS at 10 nm (rough inputs)
nitrogen at 760 Torr: 1206 W/cm2
nitrogen pressure for 1 % of flux: 8.51e-01 Torr
hot phonons shifted -0.25 meV, damping 0.8 meV: 134.923 W/cm2 (-0.1 %)
drop in 0.5 mm substrate, 300 W/(m K): 2.25 K
half area at 9 nm, half at 11 nm: +3.0 %
flux share beyond k = 0.71 /nm (0.1 pi/a, a = 0.44 nm): 1.4e-02 %
```
